THE GAUSSIAN MODE OF A HALF-SYMMETRIC CO₂ LASER CAVITY

PROBLEM

A CO₂ laser cavity has a flat mirror 1 and a concave mirror 2 with radius of curvature R₂ = 5 m. The mirrors are L = 1 m apart, and the assumed operating wavelength is λ = 10.6 µm. In the model the gas has refractive index 1 and acts neither as a lens nor as an aperture. The beam is paraxial and round, and the mirrors are wide enough not to clip it.

(a) Does the cavity have a Gaussian beam of finite width that repeats itself after one round trip?
(b) Where is its waist, and what are its radii on the two mirrors?
(c) By how much does the waist radius change if L grows by 10 mm?
(d) A Gaussian beam leaves mirror 1 with flat wavefronts and a radius 10 µm larger than that of the mode. Does it settle into the mode?

SOLUTION, LINE BY LINE WITH COMMENTS

▸ 1/q = 1/ρ − iλ/(πw²)

Two different radii of curvature occur, so they get two letters: ρ belongs to the wavefront, R₁ and R₂ to the mirrors. ρ is positive for a wavefront that diverges along its direction of travel; R is positive for a mirror that is concave towards the cavity. The beam radius w is the distance from the axis at which the field has dropped to 1/e of its axial value, and the intensity to 1/e².

The minus sign belongs to the time factor exp(+iωt) and the travelling factor exp(−ikz), with k = 2π/λ. The transverse profile is then exp(−ikr²/2q), and the imaginary part of 1/q turns it into exp(−r²/w²), which decays. A confined beam therefore needs Im(1/q) < 0, which is the same as Im q > 0.

▸ Free space: q′ = q + L

This comes from the wave equation. In the paraxial approximation the envelope u obeys

∂²u/∂x² + ∂²u/∂y² = 2ik ∂u/∂z.

Insert u = (1/q) exp(−ikr²/2q) with q depending on z. Both sides contain the bracket (2ik/q² + k²r²/q³), the left side with the factor −1 and the right side with the factor −dq/dz. Hence dq/dz = 1, and q grows by the distance travelled.

▸ Mirror: 1/q′ = 1/q − 2/R

At height r the surface of a concave mirror stands forward of its centre by r²/(2R), to second order in r. The light saves this distance twice, so its path is shorter by r²/R and the field gains the factor exp(+ikr²/R). Comparison with exp(−ikr²/2q) gives the stated change of 1/q. Since the factor is a pure phase, w is the same just before and just after the mirror.

▸ q′ = (Aq + B)/(Cq + D)

Both rules have this form. With rows separated by a semicolon, their coefficients are

free space: [1, L; 0, 1]
mirror: [1, 0; −2/R, 1].

These are also the matrices that act on the height and slope of a paraxial ray, with the path unfolded at each mirror. A and D are pure numbers, B is a length and C an inverse length.

Why may the matrices be multiplied when the rule for q is a fraction? Apply a matrix to the column (q, 1). The result is (Aq + B, Cq + D), which equals (Cq + D) times the column (q′, 1). The next matrix acts on the same column up to a common factor, and that factor cancels in the ratio. A chain of elements thus follows the product matrix, with the first element on the right. Each factor has determinant 1, so AD − BC = 1 for the whole chain.

▸ A + D = 4g₁g₂ − 2

Here g₁ = 1 − L/R₁ and g₂ = 1 − L/R₂. Start just after mirror 1, travel to mirror 2, reflect, travel back and reflect at mirror 1. The product of the four matrices has the elements

A = 2g₂ − 1
B = 2Lg₂
C = (2/L)(2g₁g₂ − g₁ − g₂)
D = 4g₁g₂ − 2g₂ − 1.

The sum A + D is the trace of the full round trip, both mirrors included.

▸ One definite confined mode requires |A + D| < 2

Set q′ = q and write the condition for 1/q:

B(1/q)² + (A − D)(1/q) − C = 0.

The discriminant is (A − D)² + 4BC. Because AD − BC = 1, it equals (A + D)² − 4. For B ≠ 0 there are two cases. If |A + D| ≥ 2, the roots are real, Im(1/q) = 0, and no finite w exists. If |A + D| < 2, the roots are complex conjugates, and precisely one of them has Im(1/q) < 0:

1/q = (D − A)/(2B) − i√(4 − (A + D)²)/(2|B|).

With the trace above, |4g₁g₂ − 2| < 2 means 0 < g₁g₂ < 1.

The case B = 0 needs its own look. It occurs at g₂ = 0, where A = D = −1 and the condition shrinks to C = −2g₁/L = 0. If g₁ ≠ 0, no confined beam repeats. If g₁ = 0 as well, the round-trip matrix is minus the unit matrix and every q repeats, so the cavity does not select a beam size. The inequality 0 < g₁g₂ < 1 is therefore the condition for one definite confined Gaussian mode.

Answer to (a). The flat mirror has 1/R₁ = 0 and g₁ = 1. The other has g₂ = 1 − (1 m)/(5 m) = 0.800. The product g₁g₂ = 0.800 lies between 0 and 1, so the mode exists. The round-trip elements are A = D = 0.600, B = 1.60 m and C = −0.400 m⁻¹.

▸ The wavefront fits the mirror

This need not be postulated. The real part of the root is (D − A)/(2B) = (g₁ − 1)/L = −1/R₁. Just after mirror 1 the wavefront converges with the radius of that mirror. Just before it, the mirror rule gives 1/ρ = −1/R₁ + 2/R₁ = +1/R₁, the same surface travelled in the opposite direction. At a flat mirror the wavefront is flat.

The imaginary part gives the beam radius on mirror 1:

w₁² = (λL/π) √( g₂ / (g₁(1 − g₁g₂)) ).

▸ w₀⁴ = (λL/π)² g₁g₂(1 − g₁g₂)/(g₁ + g₂ − 2g₁g₂)²

The step from the radius on a mirror to the waist radius uses the fact that free space adds a real length to q. Im q is then the same everywhere between the mirrors. At the waist 1/ρ = 0, so q = iz_R with z_R = πw₀²/λ, and this z_R is the conserved imaginary part.

Write a = 1/R₁ = (1 − g₁)/L and b = λ/(πw₁²). Just after mirror 1,

q = 1/(−a − ib) = (−a + ib)/(a² + b²).

The denominator simplifies because the terms in g₁²g₂ cancel:

a² + b² = (g₁ + g₂ − 2g₁g₂)/(g₂L²).

Therefore

z_R² = b²/(a² + b²)² = L² g₁g₂(1 − g₁g₂)/(g₁ + g₂ − 2g₁g₂)²,

and w₀⁴ = (λz_R/π)² is the stated formula. The waist lies where the real part of q reaches zero, at the distance a/(a² + b²) = Lg₂(1 − g₁)/(g₁ + g₂ − 2g₁g₂) from mirror 1, counted towards mirror 2.

Answer to (b). For g₁ = 1 this distance is zero: the waist lies on the flat mirror. The formula for z_R reduces to

z_R² = L²g₂/(1 − g₂) = L(R₂ − L),

z_R = √( 1 m × (5 m − 1 m) ) = 2.00 m.

The radius on mirror 1 is the waist radius,

w₀ = √(λz_R/π) = √( 10.6 × 10⁻⁶ m × 2.00 m / π ) = 2.60 mm.

At mirror 2, q = L + iz_R. The imaginary part of 1/q gives

w₂ = w₀ √(1 + L²/z_R²) = 2.60 mm × √(1 + (1 m)²/(2.00 m)²) = 2.90 mm.

The real part supplies a check: ρ = L + z_R²/L = 5.00 m, which is the radius of mirror 2.

▸ "Half-symmetric"

Unfold the cavity at its flat mirror. The result is a symmetric cavity of length 2L with two mirrors of radius R₂. Each of its g values is g = 1 − 2L/R₂ = 0.600, which differs from g₂ = 0.800, since g contains the length of the cavity in question. With length 2L and g₁ = g₂ = g, the waist formula gives z_R² = L²(1 + g)/(1 − g) = L(R₂ − L), the same waist as before, now at the centre.

▸ The fourth power and the tolerance on length

From w₀⁴ = (λ/π)² L(R₂ − L), a small change ΔL gives

Δw₀/w₀ = (R₂ − 2L) ΔL / (4L(R₂ − L)).

The factor 4 in the denominator comes from the fourth power.

Answer to (c). With ΔL = 10 mm the linear rule gives Δw₀ = 4.87 µm. Inserting the new length into the full formula gives 4.84 µm. Both are increases, because L < R₂/2.

▸ "Stable" does not mean "attracting"

The column (q, 1) of the mode is an eigenvector of the round-trip matrix with eigenvalue Cq + D. For |A + D| < 2 the two eigenvalues are exp(±iθ) with cos θ = (A + D)/2. They are distinct and have modulus 1, so a ray that starts near the axis remains within a bounded distance of it. This is the sense of the word "stable".

For a beam that differs slightly from the mode, differentiate the map:

dq′/dq = (AD − BC)/(Cq + D)² = 1/(Cq + D)².

Its modulus at the mode is 1. To first order, a deviation δq turns in the complex plane by the angle 2θ per round trip and keeps its length.

Answer to (d). Here cos θ = 0.600, so θ = 53.1°. The beam starts with flat wavefronts, so δq is imaginary. On the flat mirror the excess radius is proportional to Im δq to first order, and after n round trips it is δw cos(2nθ), with δw = 10 µm. For n = 1 this makes the beam narrower than the mode by 2.80 µm; the full map for q gives 2.76 µm. The excess changes sign and oscillates without a decaying factor. Within this model, and to first order in the deviation, the beam does not settle into the mode.

RESULT

The mode exists, since g₁g₂ = 0.800. Its waist of radius 2.60 mm lies on the flat mirror, and its radius on the concave mirror is 2.90 mm. These values hold for the assumed wavelength and for an unclipped paraxial beam in a medium of index 1 without lensing.